# p–d Hybridisation and the Zone-Centre Gap of a Cubic Perovskite

In a perovskite oxide $AB\mathrm{O}_3$ such as SrTiO$_3$, a candidate high-permittivity gate dielectric, the states on either side of the gap come mainly from oxygen $p$ and $B$-cation $d$ orbitals. This problem asks how the coupling between them affects the gap at the zone centre $\Gamma$, where $\mathbf k=0$.

**Model.** The crystal is ideal and cubic with lattice constant $a$. A $B$ ion sits at the origin, and oxygen $\mathrm O_j$ sits at $(a/2)\hat{\jmath}$ for $j=x,y,z$. Each cell contributes nine oxygen $p$ and five $B$ $d$ orbitals, taken as orthonormal. Spin is left out until part (g).

The site energies include the electrostatic field of the crystal, so they are not free-atom levels. A $p$ orbital has energy $E_{par}$ if it points along its $B$–O axis and $E_{perp}$ if it points across it. The $t_{2g}$ orbitals ($xy,yz,zx$) have energy $E_t$, and the $e_g$ orbitals ($3z^2-r^2$, $x^2-y^2$) have energy $E_e$. The only hopping, until part (f), is between nearest-neighbour $B$ and O.

**Numbers.** Round values in the rough regime of SrTiO$_3$ are used: $a=0.39$ nm, $E_{perp}=0$, $E_{par}=-0.50$ eV, $E_t=3.80$ eV and $E_e=5.80$ eV. The $p$–$d$ hopping integrals are $V_s=2.00$ eV (sigma) and $V_p=-1.00$ eV (pi).

## (a) The hopping on one bond

**Question.** Let the unit vector $\mathbf n$ point from $B$ to O. Find the hopping between a $d$ orbital and a $p$ orbital for general $\mathbf n$. What happens when $\mathbf n$ is reversed?

**Solution.** Write the angular part of a $d$ orbital as $\sum_{ij}Q_{ij}\hat r_i\hat r_j$, where $Q$ is real, symmetric and traceless, with $\mathrm{Tr}\,Q^2=1$. Write that of a $p$ orbital as $\mathbf e\cdot\hat{\mathbf r}$, with $\mathbf e$ a unit vector.

In the two-centre approximation, the surroundings of the bond are symmetric under rotations about $\mathbf n$ and reflections in planes containing it. The hopping must then be a scalar, linear in $\mathbf e$ and in $Q$, built with the help of $\mathbf n$ alone. The candidates are $(\mathbf e\cdot\mathbf n)(\mathbf n\cdot Q\mathbf n)$ and $\mathbf e\cdot Q\mathbf n$. A term with $\mathrm{Tr}\,Q$ is zero, and $\mathbf e\cdot(\mathbf n\times Q\mathbf n)$ changes sign under reflection. Hence

$$t(\mathbf n)=\alpha(\mathbf e\cdot\mathbf n)(\mathbf n\cdot Q\mathbf n)+\beta\left[\mathbf e\cdot Q\mathbf n-(\mathbf e\cdot\mathbf n)(\mathbf n\cdot Q\mathbf n)\right].$$

Two reference bonds along $+z$ fix the constants.

- For $d_{3z^2-r^2}$, $Q=\mathrm{diag}(-1,-1,2)/\sqrt6$. With $\mathbf e=\hat z$ the bracket is zero and $\mathbf n\cdot Q\mathbf n=\sqrt{2/3}$. Setting $t=V_s$ gives $\alpha=\sqrt{3/2}\,V_s$.
- For $d_{zx}$, $Q_{xz}=Q_{zx}=1/\sqrt2$. With $\mathbf e=\hat x$ the first term is zero and $\mathbf e\cdot Q\mathbf n=1/\sqrt2$. Setting $t=V_p$ gives $\beta=\sqrt2\,V_p$.

Each term contains $\mathbf n$ an odd number of times, so

$$t(-\mathbf n)=-t(\mathbf n).$$

The $d$ orbital has the same sign on opposite sides of $B$, while two equally oriented $p$ orbitals present lobes of opposite sign to it.

## (b) The Bloch matrix at the zone centre

**Question.** Find the $p$–$d$ block $H_{pd}(\mathbf k)$ and its value at $\Gamma$. Does that value depend on the restriction to nearest neighbours?

**Solution.** Give each orbital at position $\mathbf r$ the phase $e^{i\mathbf k\cdot\mathbf r}$. By translation symmetry, the matrix element between two Bloch sums is a sum over the bonds of one $B$ ion:

$$H_{pd}(\mathbf k)=\sum_{\text{bonds}}e^{i\mathbf k\cdot(\mathbf r_d-\mathbf r_p)}\,t(\mathbf n).$$

On sublattice $j$ this ion has two neighbours, at $+(a/2)\hat\jmath$ and $-(a/2)\hat\jmath$. They belong to different cells but to the same Bloch sum. Therefore

$$H_{pd}^{(j)}=e^{-ik_ja/2}t(\hat\jmath)+e^{ik_ja/2}t(-\hat\jmath)
=-2i\sin\!\left(\frac{k_ja}{2}\right)t(\hat\jmath).$$

At $\mathbf k=0$ the sine is zero for every $j$, so $H_{pd}(0)=0$. The individual bonds are as strong as before; their contributions cancel.

Parity shows that the cancellation is more general. Let $P$ be inversion about a $B$ ion. It maps each oxygen sublattice onto itself, and at $\Gamma$ all coefficients in a Bloch sum are equal. Thus $P|p\rangle=-|p\rangle$ and $P|d\rangle=+|d\rangle$. Since $P$ commutes with $H$,

$$\langle p|H|d\rangle=\langle p|P^\dagger HP|d\rangle=-\langle p|H|d\rangle=0.$$

This holds for $p$–$d$ hopping of any range. With $H$ replaced by the identity, it also shows that the $p$–$d$ overlap vanishes.

The argument does not remove every oxygen–cation coupling. An oxygen $s$ Bloch sum is even at $\Gamma$. Its nearest-neighbour coupling to a $d$ orbital is proportional to $\hat\jmath\cdot Q\hat\jmath=Q_{jj}$, which is zero for $t_{2g}$ but can be nonzero for $e_g$. If oxygen $s$ orbitals are not treated explicitly, their effect on the $e_g$ levels at $\Gamma$ must be contained in $E_e$. Opposite bonds now add, so this coupling varies as $\cos(k_ja/2)$, and keeping $E_e$ constant away from $\Gamma$ is an approximation.

## (c) The gap at the zone centre

**Question.** Find the levels at $\Gamma$ and the gap between filled $p$ and empty $d$ states. When is this gap a single oxygen–cation site-energy difference?

**Solution.** With $H_{pd}=0$ and no O–O hopping, the matrix is diagonal. Without spin, its levels are $E_{par}$ (three times), $E_{perp}$ (six times), $E_t$ (three times) and $E_e$ (twice). With the nine $p$ bands filled and the $d$ bands empty,

$$E_g(\Gamma)=\min(E_t,E_e)-\max(E_{par},E_{perp}),$$

provided the right-hand side is positive. If each species had one site energy, this would be $E_d-E_p$. With crystal-field splitting, the relevant difference is that between the two facing levels. Here it is

$$\Delta=E_t-E_{perp}=3.80-0=3.80\ \text{eV}.$$

Neither $V_s$ nor $V_p$ appears. At fixed site energies, strengthening the $B$–O bond hopping leaves this gap unchanged. In a real crystal, compressing the bond also changes the site energies, so the gap need not stay fixed.

## (d) The rest of the zone

**Question.** Could hybridisation make the gap smaller at another wavevector?

**Solution.** Write $V=H_{pd}(\mathbf k)$, and let $H_p$ and $H_d$ be the diagonal matrices of site energies. Suppose there were an eigenvalue $E$ strictly between the highest $p$ and lowest $d$ site energy. Its $p$ and $d$ amplitudes, $u$ and $w$, would obey

$$H_pu+Vw=Eu,\qquad V^\dagger u+H_dw=Ew.$$

Since $E-H_p$ is positive definite, the first equation gives $u=(E-H_p)^{-1}Vw$. Substitution in the second gives

$$\left[E-H_d-V^\dagger(E-H_p)^{-1}V\right]w=0.$$

The matrix $E-H_d$ is negative definite, and the subtracted term is non-negative. The bracket is therefore negative definite, which forces $w=0$ and then $u=0$. There is no such state.

If $V$ is increased continuously from zero, no level can cross this interval. Nine bands remain below it and five above it at every $\mathbf k$. Hybridisation repels the two groups and cannot close the gap.

The valence edge does not move down either. For a bond along $\hat\jmath$, a perpendicular $p$ orbital couples through an off-diagonal element of $Q$, hence to $t_{2g}$ alone. There are six such $p$ orbitals and three $t_{2g}$ orbitals. At least $6-3=3$ combinations are therefore uncoupled and stay at $E_{perp}$ for every $\mathbf k$. In the example $E_{perp}>E_{par}$, so these flat bands form the valence edge.

The conduction edge cannot lie below $E_t$, which is reached at $\Gamma$. Hence $\Delta$ is also the smallest gap of the model. A mesh of 11 points per axis from $0$ to $\pi/a$ gives a smallest gap of 3.800 eV and at least three bands at $E_{perp}$ at each point.

## (e) How hybridisation returns

**Question.** Find the conduction band derived from $d_{xy}$, its mass at $\Gamma$, and its oxygen content at X, where $\mathbf k=(\pi/a,0,0)$. Does vanishing hybridisation also forbid optical transitions at $\Gamma$?

**Solution.** For $d_{xy}$, $Q_{xy}=Q_{yx}=1/\sqrt2$. It couples to $p_y$ on $\mathrm O_x$ and to $p_x$ on $\mathrm O_y$, each with $t=\sqrt2V_p/\sqrt2=V_p$. These two $p$ orbitals couple to no other $d$ orbital. With $s_j=\sin(k_ja/2)$, eliminating their amplitudes gives

$$(E-E_t)(E-E_{perp})=4V_p^2(s_x^2+s_y^2).$$

The upper root is

$$E=\frac{E_t+E_{perp}}2+\sqrt{\left(\frac\Delta2\right)^2+4V_p^2(s_x^2+s_y^2)}.$$

Near $\Gamma$, $s_j\simeq k_ja/2$ and $E-E_{perp}\simeq\Delta$. The quadratic equation then gives

$$E-E_t\simeq\frac{V_p^2a^2}{\Delta}(k_x^2+k_y^2).$$

Comparison with $\hbar^2(k_x^2+k_y^2)/2m^*$ yields

$$m^*=\frac{\hbar^2\Delta}{2V_p^2a^2}
=\frac{\hbar^2(3.80\ \text{eV})}{2(1.00\ \text{eV})^2(0.39\ \text{nm})^2}
=0.95\,m_e.$$

This is the in-plane mass. Along $z$ the band is flat in this model, because $k_z$ does not appear.

At X, $s_x=1$ and $s_y=0$, so

$$E=1.90+\sqrt{1.90^2+4(1.00)^2}=4.66\ \text{eV}.$$

The $p$ equation gives the ratio of oxygen to cation weight as $4V_p^2/(E-E_{perp})^2=4/4.66^2=0.184$. The oxygen fraction is $0.184/(1+0.184)$, or 15.6%. It was zero at $\Gamma$.

For optical transitions, take the position operator to be diagonal in the atomic sites and neglect dipoles within an atom. The velocity matrix is then $\hbar^{-1}\partial H/\partial\mathbf k$. From part (b),

$$\left.\frac{\partial H_{pd}^{(j)}}{\partial k_j}\right|_{0}=-ia\,t(\hat\jmath).$$

For a pi bond its magnitude is $a|V_p|=0.39$ eV nm. The coupling is zero at $\Gamma$ but its slope is not. Light can therefore connect the unmixed $p$ and $d$ states, and such transitions can contribute to electronic screening.

## (f) Restoring O–O and cation–cation hopping

**Question.** Add nearest-neighbour O–O hopping $V_{pps}=0.25$ eV and $V_{ppp}=-0.05$ eV. Find the new gap at $\Gamma$ and the nonbonding $p$ level at R, $\mathbf k=(\pi,\pi,\pi)/a$. Separately, how does direct $d$–$d$ hopping shift $t_{2g}$ at $\Gamma$?

**Solution.** Between $p$ orbitals along $\mathbf e$ and $\mathbf e'$, the hopping is

$$V_{ppp}\,\mathbf e\cdot\mathbf e'+(V_{pps}-V_{ppp})(\mathbf e\cdot\mathbf n)(\mathbf e'\cdot\mathbf n).$$

An $\mathrm O_x$ ion has four $\mathrm O_y$ neighbours, with $\mathbf n=(\pm1,\pm1,0)/\sqrt2$. At $\Gamma$ the products $n_xn_y=\pm1/2$ cancel, while $n_x^2$ and $n_y^2$ each sum to 2. The $x$–$x$ and $y$–$y$ couplings are thus

$$A=4V_{ppp}+2(V_{pps}-V_{ppp})=2(V_{pps}+V_{ppp})=0.40\ \text{eV},$$

and the $z$–$z$ coupling is $4V_{ppp}=-0.20$ eV. The other pairs follow by permuting axes.

Consider the three $p_x$ orbitals. The one on $\mathrm O_x$ has energy $E_{par}$ and couples by $A$ to each of the other two. Those have energy $E_{perp}$ and couple to each other by $4V_{ppp}$. Their difference decouples at $E_{perp}-4V_{ppp}=0.20$ eV. Their normalised sum mixes with the $\mathrm O_x$ orbital through

$$\begin{pmatrix}E_{par}&\sqrt2A\\ \sqrt2A&E_{perp}+4V_{ppp}\end{pmatrix}
=\begin{pmatrix}-0.50&0.566\\0.566&-0.20\end{pmatrix}\text{eV}.$$

The upper eigenvalue is $-0.35+\sqrt{0.15^2+0.566^2}=0.235$ eV, which is the highest $p$ level. Parity still forbids $p$–$d$ mixing, so the gap is $3.80-0.235=3.565$ eV. The theorem $H_{pd}(0)=0$ survives; the identification of the gap with the bare difference does not.

At R, take $p_y$ on $\mathrm O_x$ and $p_x$ on $\mathrm O_y$. For a displacement $(sa/2,s'a/2,0)$ with $s,s'=\pm1$, the phase is $e^{i\pi(s+s')/2}=-ss'$, while $n_xn_y=ss'/2$. Their coupling is

$$(V_{pps}-V_{ppp})\sum_{s,s'}\frac{ss'}2(-ss')=-2(V_{pps}-V_{ppp}).$$

Couplings between like components vanish because the four phases sum to zero. Both orbitals couple equally to $d_{xy}$, so their difference does not couple to it. That nonbonding state has energy

$$E_{perp}+2(V_{pps}-V_{ppp})=2(0.30)=0.60\ \text{eV}.$$

The diagonalised matrix has its top $p$ level at 0.600 eV at both R and M, where $\mathbf k=(\pi,\pi,0)/a$. The level is flat along the whole line from M to R, so this model does not single out one wavevector for the valence maximum. No higher valence level occurs on the mesh of part (d), and the smallest gap there is 3.20 eV. It is indirect. A state at the conduction edge $E_t$ must have no $p$–$d$ coupling, which requires at least two components of $\mathbf k$ to vanish, so the edge is reached only at $\Gamma$ and on the lines from $\Gamma$ to X. On such a line, with $k$ the remaining component, the O–O matrix is linear in $\cos(ka/2)$. Its largest eigenvalue is then a convex function of that cosine and is greatest at an end of the line: 0.235 eV at $\Gamma$, against 0.222 eV at X. The $p$–$d$ coupling can only lower it, so the valence level there never reaches 0.60 eV.

For $d$–$d$ hopping, $d_{xy}$ forms pi bonds with its four cation neighbours along $\pm x,\pm y$ and delta bonds with the two along $\pm z$. At $\Gamma$ all phases are one, so the shift is $4V_{ddp}+2V_{ddd}$. The values $V_{ddp}=0.03$ eV and $V_{ddd}=0$ give $+0.12$ eV.

## (g) Broken inversion and the real oxide

**Question.** Remove the O–O and $d$–$d$ hopping again, and displace every $B$ ion by $u=0.010$ nm. Compare displacements along [001] and [111] at fixed site energies. Which neglected effects matter most for SrTiO$_3$?

**Solution.** Let hopping vary as the inverse fourth power of bond length, an assumed law. Once $B$ is off centre, opposite bonds no longer cancel.

For a [001] shift, the largest coupling is between $d_{3z^2-r^2}$ and $p_z$ on $\mathrm O_z$. One bond is shortened by the factor $1-2u/a$ and the other lengthened by $1+2u/a$. To first order in $u$ the coupling has magnitude

$$V_s\left[\left(1-\frac{2u}{a}\right)^{-4}-\left(1+\frac{2u}{a}\right)^{-4}\right]\simeq\frac{16uV_s}{a}=0.82\ \text{eV};$$

the full calculation gives 0.831 eV. Yet the gap remains 3.800 eV, for a reason of symmetry. Under a half-turn about $z$ through $B$, $d_{xy}$ is even while the $p_x$ and $p_y$ sums are odd. Under $x\to-x$, $d_{xy}$ is odd while the $p_z$ sums are even. Thus $d_{xy}$ stays uncoupled at $E_t$. Six perpendicular $p$ orbitals facing five $d$ orbitals leave at least one state at $E_{perp}$. By part (d), no level enters between them. An unchanged gap is therefore no proof that hybridisation is absent. Only the $d_{xy}$ half of this argument is a matter of symmetry; the counting for the valence edge needs O–O hopping to be absent. With the O–O hopping of part (f), held at its value, the same shift raises the gap at $\Gamma$ by 0.018 eV.

A [111] shift removes the protection of $d_{xy}$. Inversion turns $u$ into $-u$ and reverses the sign of $H_{pd}(0)$, so the coupling starts linearly in $u$. Second-order level repulsion then starts as $u^2$. For the stated shift the largest matrix element of $H_{pd}(0)$ between orbitals along the cubic axes is 0.470 eV, and the gap at $\Gamma$ rises by 0.054 eV, about twice the thermal energy of 0.026 eV at 300 K. This figure depends on the assumptions: it is 0.029 eV for an inverse-square law and 0.072 eV for an inverse fifth power, and it becomes 0.093 eV if the O–O hopping of part (f) is kept.

Spin–orbit coupling can be added to the undisplaced crystal as $\xi\,\mathbf L\cdot\mathbf S$ on each atom. With $\xi=0.02$ eV for both species, diagonalisation lowers the zone-centre gap by 0.020 eV.

SrTiO$_3$ has a lattice constant near 0.39 nm and a gap of roughly 3 eV. The model lies in that regime because its parameters were chosen to do so; its 3.20 eV is not a prediction. Among the effects sized here, O–O hopping is the largest: it lowers the gap at $\Gamma$ by 0.235 eV and the smallest gap by 0.60 eV. In a gate film, strain, interfaces and thermal motion can also displace the cations. The uniform 0.010 nm shift is only a proxy for this, and its 0.054 eV is not a thermal average. Octahedral tilts that enlarge the cell fold other wavevectors onto the new zone centre, bringing hybridised states with them. Excitons, electron–phonon renormalisation and many-body corrections are outside these estimates. The separate shifts were each calculated alone and should not be added as if they were independent. The full set of values is in the numerical output.

## Values computed for the example and the checks

```
INPUTS: round values, rough SrTiO3 regime
lattice constant a = 0.39 nm
p site energies E_perp, E_par = 0.00, -0.50 eV
d site energies E_t, E_e = 3.80, 5.80 eV
p-d hopping V_s, V_p = 2.00, -1.00 eV
O-O hopping V_pps, V_ppp = 0.25, -0.05 eV
d-d hopping V_ddp, V_ddd = 0.03, 0.00 eV
spin-orbit constants p, d = 0.02, 0.02 eV
off-centre shift = 0.010 nm
hopping decay power = 4
ZONE CENTRE, no O-O or d-d hopping
largest p-d coupling below 1e-12 eV: True
highest p level = 0.000 eV
lowest d level = 3.800 eV
gap at zone centre = 3.800 eV
smallest gap on zone mesh = 3.800 eV
fewest bands at E_perp at any mesh k = 3
AWAY FROM ZONE CENTRE, no O-O or d-d hopping
in-plane mass of xy band = 0.952 electron masses
raised t2g level at X = 4.659 eV
its oxygen p weight at X = 15.6 %
|dH_pd/dk| at zone centre, pi bond = 0.390 eV nm
NEGLECTED EFFECTS, each added alone
O-O hopping: gap at zone centre = 3.565 eV
O-O hopping: change of that gap = -0.235 eV
O-O hopping: top p level at M, R = 0.600, 0.600 eV
O-O hopping: highest valence level on mesh = 0.600 eV
O-O hopping: smallest gap on mesh = 3.200 eV
d-d hopping: t2g shift at centre = +0.120 eV
[001] shift: largest p-d coupling = 0.831 eV
[001] shift: gap at centre = 3.800 eV
[111] shift: largest p-d coupling = 0.470 eV
[111] shift: gap change at centre = +0.054 eV
spin-orbit: gap change at centre = -0.020 eV
thermal energy kT at 300 K = 0.0259 eV
```
